# The Perkins expansion of $r_{12}^k$ and when its sums terminate: a program that tests the result

```python
"""Perkins expansion r12^k = sum_l P_l(t) sum_j C_klj r<^(l+2j) r>^(k-l-2j).
Tests: (1) C against exact Legendre projection of the Taylor series,
(2) Laplacian identity, (3) R_kl against quadrature, (4) r1=r2 closed form,
decay and tail, (5) partial sums against r12^k, (6) Slater-orbital integrals
against perimetric Gauss-Laguerre quadrature. Hartree atomic units."""
from fractions import Fraction as F
from math import comb, factorial, log, sqrt
import numpy as np
import sympy as sp
import mpmath as mp
from scipy.integrate import quad
from scipy.special import eval_legendre
from scipy.constants import physical_constants

def poch(a, n):
    p = F(1)
    for i in range(n):
        p *= a + i
    return p

def c_poch(k, l, j):
    return ((2*l+1)*poch(F(-k, 2), l+j)*poch(F(-k-1, 2), j)
            / (poch(F(3, 2), l+j)*factorial(j)))

def c_perkins(k, l, j):
    c = F(2*l+1, k+2)*comb(k+2, 2*j+1)
    for s in range(min(l-1, (k+1)//2)+1):
        c *= F(2*j+2*s-k, 2*j+2*l-2*s+1)
    return c

def jmax(k, l):
    return (k+1)//2 if k % 2 else k//2-l

def radial(k, l, a, b):
    lo, hi = min(a, b), max(a, b)
    return sum(float(c_perkins(k, l, j))*lo**(l+2*j)*hi**(k-l-2*j)
               for j in range(jmax(k, l)+1))

# (1) exact projection of Taylor coefficients for k=-3..6 up to order x^10,
# including the zeros predicted in that range
x, t = sp.symbols('x t')
NMAX = 10
u = sp.Poly(x**2-2*x*t, x, t)
powers = [u**m for m in range(NMAX+1)]
for k in range(-3, 7):
    series = sp.Poly(0, x, t, domain='QQ')
    for m in range(NMAX+1):
        series += powers[m]*sp.binomial(sp.Rational(k, 2), m)
    by_order = {}
    for (n, p), c in series.terms():
        by_order[n] = by_order.get(n, 0)+c*t**p
    for n in range(NMAX+1):
        g = sp.Poly(by_order.get(n, 0), t, domain='QQ')
        for l in range(n+3):
            prim = (g*sp.Poly(sp.legendre(l, t), t)).integrate()
            pr = sp.Rational(2*l+1, 2)*(prim.eval(1)-prim.eval(-1))
            pr = F(int(pr.p), int(pr.q))
            if l > n or (n-l) % 2:
                assert pr == 0
                continue
            j = (n-l)//2
            assert pr == c_poch(k, l, j)
            if k >= -1:
                assert pr == c_perkins(k, l, j)
                assert (pr != 0) == (j <= jmax(k, l))
                if k % 2 == 0 and pr != 0:
                    assert pr == c_perkins(k, l, k//2-l-j)
            else:
                assert pr != 0

# (2) Laplacians in (r1,r2,t) form against the Cartesian Laplacian
r1, r2, kk, X, Y, Z = sp.symbols('r1 r2 kk X Y Z', positive=True)
f = (r1**2+r2**2-2*r1*r2*t)**(kk/2)
ang = sp.diff((1-t**2)*sp.diff(f, t), t)
fc = (X**2+Y**2+(Z-r2)**2)**(kk/2)
cart = sp.diff(fc, X, 2)+sp.diff(fc, Y, 2)+sp.diff(fc, Z, 2)
for kv in (-3, 1, 3, 4):
    pt = {r1: 0.7, r2: 1.9, t: 0.6, kk: kv, X: 0.7*0.8, Y: 0, Z: 0.7*0.6}
    ref = float(cart.subs(pt))
    for r in (r1, r2):
        val = float(((sp.diff(r**2*sp.diff(f, r), r)+ang)/r**2).subs(pt))
        assert abs(val-ref) < 1e-11*abs(ref)
    assert abs(ref-kv*(kv+1)*float(f.subs(kk, kv-2).subs(pt))) < 1e-11*abs(ref)

# (3) quadrature projection; at r1=r2=1 the variable is s=r12, t=1-s^2/2
mp.mp.dps = 25
def leg(l, z):
    p0, p1 = mp.mpf(1), z
    for n in range(1, l):
        p0, p1 = p1, ((2*n+1)*z*p1-n*p0)/(n+1)
    return p0 if l == 0 else p1
a, b, cth = 0.8, 1.5, 0.5
am, bm = mp.mpf(a), mp.mpf(b)
def closed(k, l):
    return (2*l+1)*F(2)**k*poch(F(-k, 2), l)/poch(F(k+2, 2), l+1)
for k in (-1, 1, 3, 5):
    for l in (0, 1, 2, 5, 10):
        q = (l+0.5)*mp.quad(lambda z: mp.sqrt(am**2+bm**2-2*am*bm*z)**k*leg(l, z),
                            [-1, 0.5, 1], method='gauss-legendre')
        assert abs(q-radial(k, l, a, b)) < 1e-11*abs(q)
        q1 = (l+0.5)*mp.quad(lambda s: s**(k+1)*leg(l, 1-s*s/2), [0, 2],
                             method='gauss-legendre')
        assert abs(q1-float(closed(k, l))) < 1e-12*abs(q1)
        assert closed(k, l) == sum(c_perkins(k, l, j) for j in range(jmax(k, l)+1))

print("Coefficients C_klj, j=0,1,... (dimensionless)")
for k, ls in ((-1, [3]), (1, range(4)), (2, range(2)), (3, range(4)), (4, range(3))):
    for l in ls:
        print(f"k={k} l={l}:", ", ".join(str(c_perkins(k, l, j))
                                        for j in range(jmax(k, l)+1)))

# (4) decay at r1=r2 and exact tail for k=1 at t=1 (where r12=0)
for k in (1, 3):
    e = log(float(closed(k, 50)/closed(k, 100)))/log(100.5/50.5)
    assert abs(e-(k+1)) < 1e-2   # corrections are O(1/l^2)
    print(f"r1=r2: k={k} decay exponent from l=50,100: {e:.4f}")
for L in (10, 100):
    part = sum(c_perkins(1, l, j) for l in range(L+1) for j in (0, 1))
    assert part == F(1, 2*L+1)+F(1, 2*L+3)
    print(f"r1=r2=1 bohr, t=1, k=1, L={L}: error {float(part):.6f} bohr")

# (5) point example
d = sqrt(a*a+b*b-2*a*b*cth)
print(f"Point: r1={a} bohr, r2={b} bohr, theta=60 deg, t={cth}, x={a/b:.6f}")
print(f"r12^2={d*d:.6f} bohr^2, r12={d:.8f} bohr")
print("P_l(t), l=0..4:", " ".join(f"{eval_legendre(l, cth):.7f}" for l in range(5)))
for k in (1, 2, 3, 4):
    terms = [radial(k, l, a, b)*eval_legendre(l, cth) for l in range(61)]
    cum = np.cumsum(terms)
    assert abs(cum[-1]-d**k) < 1e-12
    if k % 2 == 0:
        assert abs(cum[k//2]-d**k) < 1e-13
    print(f"k={k} R_kl l=0..4 (bohr^{k}):",
          " ".join(f"{radial(k, l, a, b):.6f}" for l in range(5)))
    print(f"k={k} sums L=0,1,2,4,8 (bohr^{k}):",
          " ".join(f"{cum[L]:.6f}" for L in (0, 1, 2, 4, 8)), f"exact {d**k:.6f}")

# (6) n=3 Slater orbitals
zeta = 1.38
alpha = 2*zeta
n2 = alpha**7/720
def v(m, n):
    return factorial(n)*sum(F(factorial(m+s), factorial(s)*2**(m+s+1))
                            for s in range(n+1))
def perkins_integral(k, l):   # rational prefactor of alpha^(-k)
    return F(2, (2*l+1)*720**2)*sum(c_perkins(k, l, j)*v(6+l+2*j, 6+k-l-2*j)
                                   for j in range(jmax(k, l)+1))
xg, wg = np.polynomial.laguerre.laggauss(20)
px, py, pz = np.meshgrid(2*xg/alpha, 2*xg/alpha, xg/alpha, indexing='ij')
w = np.einsum('i,j,k->ijk', wg, wg, wg)*4/alpha**3
s1, s2, s12 = (px+pz)/2, (py+pz)/2, (px+py)/2
cos12 = (s1**2+s2**2-s12**2)/(2*s1*s2)
print(f"Slater n=3: zeta={zeta} 1/bohr, alpha={alpha:.2f} 1/bohr, "
      f"N^2={n2:.6f} bohr^-7")
for m, n in ((6, 5), (7, 4), (7, 6), (9, 4)):
    print(f"V({m},{n})*alpha^{m+n+2} = {v(m, n)} = {float(v(m, n)):.3f}")
res = {}
for k in (-1, 1, 2, 3):
    for l, name in ((0, 'J'), (1, 'K')):
        pre = perkins_integral(k, l)
        val = float(pre)*alpha**(-k)
        ref = n2**2/2*0.25*np.sum(w*(s1*s2)**5*s12**(k+1)*cos12**l)
        assert abs(val-ref) < 1e-10*abs(ref)
        res[name, k] = val
        print(f"{name}_{k} = ({pre}) alpha^{-k} = {val:.8f} bohr^{k};"
              f" perimetric {ref:.8f}")
dip = quad(lambda r: n2*r**7*np.exp(-alpha*r), 0, 40, epsabs=1e-13)[0]/sqrt(3)
assert abs(res['K', 2]+2*dip**2) < 1e-9
print(f"<s|z|p> = {dip:.8f} bohr, -2<s|z|p>^2 = {-2*dip**2:.8f} bohr^2")
ev = physical_constants['Hartree energy in eV'][0]
print(f"1 hartree = {ev:.6f} eV")
print(f"J_-1 = {res['J', -1]*ev:.4f} eV, K_-1 = {res['K', -1]*ev:.4f} eV")
print("ALL CHECKS PASSED")
```

Printed output:

```
Coefficients C_klj, j=0,1,... (dimensionless)
k=-1 l=3: 1
k=1 l=0: 1, 1/3
k=1 l=1: -1, 1/5
k=1 l=2: -1/3, 1/7
k=1 l=3: -1/5, 1/9
k=2 l=0: 1, 1
k=2 l=1: -2
k=3 l=0: 1, 2, 1/5
k=3 l=1: -3, -6/5, 3/35
k=3 l=2: 1, -2/7, 1/21
k=3 l=3: 1/5, -2/15, 1/33
k=4 l=0: 1, 10/3, 1
k=4 l=1: -4, -4
k=4 l=2: 8/3
r1=r2: k=1 decay exponent from l=50,100: 2.0004
r1=r2: k=3 decay exponent from l=50,100: 4.0021
r1=r2=1 bohr, t=1, k=1, L=10: error 0.091097 bohr
r1=r2=1 bohr, t=1, k=1, L=100: error 0.009901 bohr
Point: r1=0.8 bohr, r2=1.5 bohr, theta=60 deg, t=0.5, x=0.533333
r12^2=1.690000 bohr^2, r12=1.30000000 bohr
P_l(t), l=0..4: 1.0000000 0.5000000 -0.1250000 -0.4375000 -0.2890625
k=1 R_kl l=0..4 (bohr^1): 1.642222 -0.754489 -0.124885 -0.038319 -0.014199
k=1 sums L=0,1,2,4,8 (bohr^1): 1.642222 1.264978 1.280588 1.301458 1.299926 exact 1.300000
k=2 R_kl l=0..4 (bohr^2): 2.890000 -2.400000 0.000000 0.000000 0.000000
k=2 sums L=0,1,2,4,8 (bohr^2): 2.890000 1.690000 1.690000 1.690000 1.690000 exact 1.690000
k=3 R_kl l=0..4 (bohr^3): 5.349613 -6.001917 0.885680 0.084237 0.017817
k=3 sums L=0,1,2,4,8 (bohr^3): 5.349613 2.348655 2.237945 2.195941 2.197028 exact 2.197000
k=4 R_kl l=0..4 (bohr^4): 10.272100 -13.872000 3.840000 0.000000 0.000000
k=4 sums L=0,1,2,4,8 (bohr^4): 10.272100 3.336100 2.856100 2.856100 2.856100 exact 2.856100
Slater n=3: zeta=1.38 1/bohr, alpha=2.76 1/bohr, N^2=1.694459 bohr^-7
V(6,5)*alpha^13 = 535275/16 = 33454.688
V(7,4)*alpha^13 = 375165/16 = 23447.812
V(7,6)*alpha^15 = 22949325/16 = 1434332.812
V(9,4)*alpha^15 = 12510855/16 = 781928.438
J_-1 = (793/6144) alpha^1 = 0.35623047 bohr^-1; perimetric 0.35623047
K_-1 = (2779/92160) alpha^1 = 0.08322526 bohr^-1; perimetric 0.08322526
J_1 = (90181/9216) alpha^-1 = 3.54538578 bohr^1; perimetric 3.54538578
K_1 = (-126217/76800) alpha^-1 = -0.59545309 bohr^1; perimetric -0.59545309
J_2 = (112) alpha^-2 = 14.70279353 bohr^2; perimetric 14.70279353
K_2 = (-98/3) alpha^-2 = -4.28831478 bohr^2; perimetric -4.28831478
J_3 = (369733/256) alpha^-3 = 68.69434757 bohr^3; perimetric 68.69434757
K_3 = (-712387/1280) alpha^-3 = -26.47151333 bohr^3; perimetric -26.47151333
<s|z|p> = 1.46429416 bohr, -2<s|z|p>^2 = -4.28831478 bohr^2
1 hartree = 27.211386 eV
J_-1 = 9.6935 eV, K_-1 = 2.2647 eV
ALL CHECKS PASSED
```
